\section*{Bound-electron $g$ factors from the mass dependence of Dirac energy levels, part 3}

An electron is bound in a static, local, central potential energy $V(r)$ whose source is infinitely heavy and spinless; radiative corrections are omitted. With $\hbar=c=1$, $H=\boldsymbol\alpha\cdot\mathbf p+\beta m+V(r)$. A level has energy $E$ (rest mass included), angular momentum $j,m_j$ and $\kappa=\mp(j+\tfrac12)$ for $j=l\pm\tfrac12$. A weak field $B$ shifts it by $g\mu_BBm_j$, $\mu_B=|e|/2m$, so
\begin{equation}
g=\frac{m}{m_j}\,\bigl\langle(\mathbf r\times\boldsymbol\alpha)_z\bigr\rangle .
\label{eq:gdef}
\end{equation}
The spinor components are $G\Omega_\kappa/r$ and $iF\Omega_{-\kappa}/r$, with normalised spinor harmonics $\Omega_{\pm\kappa}$, $\int_0^\infty(G^2+F^2)\,dr=1$ and, for any $f(r)$,
\begin{align}
G'+\frac{\kappa}{r}G&=(E-V+m)\,F,\label{eq:radG}\\
F'-\frac{\kappa}{r}F&=-(E-V-m)\,G,\label{eq:radF}\\
\boldsymbol\sigma\cdot\mathbf p\;f\,\Omega_\kappa&=i\Bigl(f'+\frac{1+\kappa}{r}f\Bigr)\Omega_{-\kappa}.\label{eq:sp}
\end{align}
For a vector operator $\mathbf W$ and total angular momentum $\mathbf J$,
\begin{equation}
[J^2,[J^2,\mathbf W]]=2(J^2\mathbf W+\mathbf WJ^2)-4\,\mathbf J\,(\mathbf J\cdot\mathbf W).
\label{eq:double}
\end{equation}
With $V(r)$ fixed in $\partial E/\partial m$ and the Land\'e value $g_L=2\kappa/(2\kappa+1)$,
\begin{align}
g&=\frac{\kappa}{j(j+1)}\;2m\int_0^\infty rGF\,dr,\label{eq:gI}\\
2m\int_0^\infty rGF\,dr&=\kappa\langle\beta\rangle-\tfrac12,\label{eq:radid}\\
\frac{\partial E}{\partial m}&=E\,\frac{\partial}{\partial m}\langle\psi|\psi\rangle+\Bigl\langle\frac{\partial H}{\partial m}\Bigr\rangle=\langle\beta\rangle,\label{eq:HF}\\
g&=-\frac{\kappa}{2j(j+1)}\left(1-2\kappa\,\frac{\partial E}{\partial m}\right),\label{eq:theorem}\\
g&=\frac{\kappa}{j(j+1)}\Bigl(\kappa\,\frac{\partial E}{\partial m}-\frac12\Bigr),\label{eq:theorem2}\\
g&=g_L-\frac{2\kappa^2}{j(j+1)}\int_0^\infty F^2\,dr.\label{eq:below}
\end{align}
Replacing $\beta m$ by $\beta[m+S(r)]$ gives instead
\begin{equation}
g=\frac{\kappa}{j(j+1)}\Bigl(\kappa\frac{\partial E}{\partial m}-\frac12\Bigr)-\frac{2\kappa}{j(j+1)}\int_0^\infty S\,rGF\,dr .
\label{eq:scalar}
\end{equation}
For $V=v(r/R)/R$, with $R$ a length,
\begin{equation}
m\frac{\partial E}{\partial m}=E+R\frac{\partial E}{\partial R}=E-\langle V+rV'\rangle .
\label{eq:virial}
\end{equation}
The guess $\partial E/\partial m=E/m$ was rejected as a general rule; it holds for $V\propto1/r$.

For $V=-Z\alpha/r$ ($Z$ nuclear charge number, $\alpha$ fine-structure constant), $\gamma=\sqrt{\kappa^2-(Z\alpha)^2}$ and $\lambda=\sqrt{m^2-E^2}$. $G$ and $F$ are $e^{-\lambda r}$ times series in $r^{\gamma+k}$ with coefficients $a_k$, $b_k$, ending at $k=N=n-|\kappa|$:
\begin{align}
(\gamma+k+\kappa)\,a_k-Z\alpha\, b_k&=\lambda a_{k-1}+(m+E)\,b_{k-1},\label{eq:rec1}\\
Z\alpha\, a_k+(\gamma+k-\kappa)\,b_k&=(m-E)\,a_{k-1}+\lambda b_{k-1},\label{eq:rec2}\\
\frac Em&=\frac{N+\gamma}{\sqrt{(N+\gamma)^2+(Z\alpha)^2}}=\frac{N+\gamma}{\sqrt{N^2+2N\gamma+\kappa^2}},\label{eq:somm}\\
g_{n\kappa}&=\frac{\kappa}{j(j+1)}\left[\frac{\kappa}{\sqrt{1+\bigl(Z\alpha/(n-|\kappa|+\gamma)\bigr)^2}}-\frac12\right],\label{eq:gcoul}\\
\frac Em&=1-\frac{(Z\alpha)^2}{2n^2}\Bigl[1+\frac{(Z\alpha)^2}{n^2}\Bigl(\frac n{|\kappa|}-\frac34\Bigr)+\dots\Bigr],\label{eq:Eexp}\\
g&=\frac{2\kappa}{2\kappa+1}-\frac{\kappa^2(Z\alpha)^2}{2n^2\,j(j+1)}+O\bigl((Z\alpha)^4\bigr).\label{eq:gexp}
\end{align}
For $1s$ this is the Breit formula $g_{1s}=\tfrac23\bigl(1+2\sqrt{1-(Z\alpha)^2}\bigr)$. The pair rule is $g_{n,-|\kappa|}-g_{n,|\kappa|}=|\kappa|/[j(j+1)]$.

The earlier screened potential is $V=-a\,e^{-\mu r}/r$, $a=0.6$, $\mu=0.02\,mc/\hbar$, frozen when the mass varies. Model wells use $r$ in units of $\hbar/mc$.

\section{Hydrogen-like thorium}

\paragraph{Q.} Show me numbers for a case where the expansion is poor.

\paragraph{A.} Take Th$^{89+}$, $Z=90$, at the level of the one-electron Dirac equation with a fixed nucleus, first as a point charge. The mass number $232$ makes the nucleus even--even and spinless in its ground state, as the assumptions require. Here $Z\alpha=0.65676173$ and $\gamma=\sqrt{1-(Z\alpha)^2}=0.75409816$ for $|\kappa|=1$. A numerical integration of \eqref{eq:radG} and \eqref{eq:radF} gave the energies and, from the wave functions, the defining matrix element. For $1s_{1/2}$ it gave $E=0.75409816\,mc^2$ and $\int rGF\,dr=-0.62704908\,\hbar/mc$. The identity \eqref{eq:radid} predicts twice this integral to be $-0.75409816-0.5=-1.25409816$, and $2\times(-0.62704908)=-1.25409816$. Equation \eqref{eq:gI} gives $g=-\tfrac83\times(-0.62704908)=1.672131$, and the Breit formula gives $\tfrac23(1+2\times0.75409816)=1.672131$. For $2p_{3/2}$, with $\kappa=-2$ and $j(j+1)=3.75$, Eq.~\eqref{eq:gcoul} gives $(-2/3.75)(-2\times0.94454540-0.5)=1.274182$. All levels with $n\le3$ are listed here, with $g^{(2)}$ the two-term value \eqref{eq:gexp}.

\begin{center}
\begin{tabular}{lcccc}
level & $E/mc^2$ & $g$ & $g_L$ & $g^{(2)}$\\
$1s_{1/2}$ & 0.754098 & 1.672131 & 2.000000 & 1.712443\\
$2s_{1/2}$ & 0.936509 & 1.915345 & 2.000000 & 1.928111\\
$3s_{1/2}$ & 0.972725 & 1.963633 & 2.000000 & 1.968049\\
$2p_{1/2}$ & 0.936509 & 0.582012 & 0.666667 & 0.594777\\
$3p_{1/2}$ & 0.972725 & 0.630300 & 0.666667 & 0.634716\\
$2p_{3/2}$ & 0.944545 & 1.274182 & 1.333333 & 1.275822\\
$3p_{3/2}$ & 0.975122 & 1.306797 & 1.333333 & 1.307773\\
$3d_{3/2}$ & 0.975122 & 0.773463 & 0.800000 & 0.774439\\
$3d_{5/2}$ & 0.975743 & 1.175050 & 1.200000 & 1.175352
\end{tabular}
\end{center}

Every $g$ lies below $g_L$, as \eqref{eq:below} requires. The pair rule holds: $1.915345-0.582012=1.333333=1/0.75$ for $2s_{1/2}$ and $2p_{1/2}$, and $1.306797-0.773463=0.53333=2/3.75$ for $3p_{3/2}$ and $3d_{3/2}$. For $3d_{5/2}$ the $(Z\alpha)^2$ term is $1.200000-1.175352=0.024648$ and the remainder is $1.175352-1.175050=0.000302$, or $1.2\%$ of that term, which matches the factor $(Z\alpha/3)^2\times\tfrac14=0.012$ from \eqref{eq:Eexp}. For $1s_{1/2}$ the term is $0.287557$ and the remainder $0.040312$ is $14\%$ of it. The factor $(Z\alpha)^2\times\tfrac14=0.11$ supplies most of this and higher orders supply the rest. With $mc^2=510.9990$ keV the $1s$ binding energy is $(1-0.75409816)\times510.9990=125.656$ keV. With $\mu_B/h=13.99624$ GHz/T the two $1s$ sublevels, $m_j=\pm\tfrac12$, are split at $1$ T by $g\mu_BB/h=1.672131\times13.99624=23.4035$ GHz in this model.

\paragraph{Q.} In the point Coulomb field $\partial E/\partial m$ and $E/m$ coincide, so this example cannot tell the theorem from the guess you rejected. A thorium nucleus is not a point.

\paragraph{A.} Model it as a uniformly charged sphere of radius $R$. By Gauss's law the force on the electron inside has $V'=Z\alpha r/R^3$, and continuity with $-Z\alpha/r$ at $r=R$ gives $V=-Z\alpha(3-r^2/R^2)/2R$. Then
\begin{equation}
V+rV'=-\frac{3Z\alpha}{2R}\Bigl(1-\frac{r^2}{R^2}\Bigr)\quad(r<R),
\end{equation}
and zero outside. It is negative, so by \eqref{eq:virial} $\partial E/\partial m$ exceeds $E/m$. For the radius take the rough empirical rule $R=1.2\ \mathrm{fm}\times A^{1/3}$ with $A=232$, that is $7.3736$ fm, or $0.019095\,\hbar/mc$ with $\hbar/mc=386.1593$ fm. Let $\delta E$ and $\delta g$ be the changes from the point values. Subtracting the point result from \eqref{eq:theorem2} and using \eqref{eq:virial},
\begin{equation}
\delta g=\frac{\kappa^2}{j(j+1)}\,\frac1m\Bigl(\delta E+R\frac{\partial E}{\partial R}\Bigr),
\label{eq:dg}
\end{equation}
exactly, with prefactor $\tfrac43$ for $|\kappa|=1$.

For $1s_{1/2}$ the solver gives $E/m=0.75440561$, while finite differences of the eigenvalue in $m$ give $\partial E/\partial m=0.75486232$. The theorem yields $\tfrac23(1+2\times0.75486232)=1.67314976$, equal to the defining matrix element, so $\delta g=1.67314976-1.67213087=1.0189\times10^{-3}$. By the other road, $\delta E=3.07452\times10^{-4}\,mc^2$, which is $157.11$ eV, and finite differences in $R$ give $R\,\partial E/\partial R=4.56711\times10^{-4}\,mc^2$. Then \eqref{eq:dg} gives $\tfrac43(3.07452+4.56711)\times10^{-4}=1.0189\times10^{-3}$. The direct quadrature $\langle V+rV'\rangle=-4.56709\times10^{-4}\,mc^2$ agrees with $-R\,\partial E/\partial R$ to about $2\times10^{-9}\,mc^2$. Using $E/m$ in place of the derivative would keep only the first term, $\tfrac43\times3.07452\times10^{-4}=4.0994\times10^{-4}$, which is $40\%$ of the true $\delta g$. In the table $\delta g_{E}$ is this incorrect value.

\begin{center}
\begin{tabular}{lcccc}
level & $\delta E$ (eV) & $\partial E/\partial m$ & $\delta g$ & $\delta g_E$\\
$1s_{1/2}$ & 157.11 & 0.75486232 & $1.0189\times10^{-3}$ & $4.0994\times10^{-4}$\\
$2s_{1/2}$ & 29.29 & 0.93665123 & $1.8967\times10^{-4}$ & $7.6413\times10^{-5}$\\
$2p_{1/2}$ & 3.22 & 0.93652473 & $2.0996\times10^{-5}$ & $8.3970\times10^{-6}$
\end{tabular}
\end{center}

\paragraph{Q.} The ratios $\delta g/\delta g_E$ are $2.49$, $2.48$ and $2.50$. Three different states with nearly one ratio call for a reason.

\paragraph{A.} By \eqref{eq:dg} the ratio is $1+(R\,\partial E/\partial R)/\delta E$, one plus the power with which $\delta E$ grows with $R$. That power can be found for a small nucleus. Let $(G_0,F_0,E_0)$ be the point solution and $(G,F,E)$ the extended one. For $r>R$ they share $V$. Differentiate $G_0F-F_0G$ and insert the radial equations:
\begin{align}
(G_0F-F_0G)'={}&\bigl[-\tfrac\kappa rG_0+(E_0-V+m)F_0\bigr]F+G_0\bigl[\tfrac\kappa rF-(E-V-m)G\bigr]\nonumber\\
&-\bigl[\tfrac\kappa rF_0-(E_0-V-m)G_0\bigr]G-F_0\bigl[-\tfrac\kappa rG+(E-V+m)F\bigr]\nonumber\\
={}&(E_0-E)(GG_0+FF_0).
\end{align}
The four $\kappa/r$ terms cancel in pairs. Integrating from $R$ to infinity,
\begin{equation}
\delta E\int_R^\infty(GG_0+FF_0)\,dr=(G_0F-F_0G)\big|_{r=R}.
\label{eq:wron}
\end{equation}
Now let $mR\ll Z\alpha$. For $r$ of order $R$ the terms $E\pm m$ are negligible beside $V\sim Z\alpha/R$, and the remaining equations depend on $r/R$ alone. Just outside the nucleus they have the two power solutions $r^{\gamma}u_+$ and $r^{-\gamma}u_-$, with constant two-component vectors $u_\pm$. The point solution is $\mathcal A\,r^\gamma u_+$, where normalisation gives $\mathcal A^2\propto m^{2\gamma+1}$ by dimensions. The extended solution is $\mathcal A\,(r^\gamma u_++c\,R^{2\gamma}r^{-\gamma}u_-)$. The power of $R$ follows because the relative weight of the two terms can depend only on $r/R$, and $c$ depends on $Z\alpha$, $\kappa$ and the shape of the charge distribution. In the antisymmetric combination on the right of \eqref{eq:wron} the $u_+$ parts cancel and $r^\gamma r^{-\gamma}=1$, which leaves $\mathcal A^2cR^{2\gamma}$ times a constant. The integral on the left tends to one. So to leading order $\delta E\propto m(mR)^{2\gamma}$, $R\,\partial E/\partial R=2\gamma\,\delta E$, and for $|\kappa|=1$
\begin{equation}
\delta g\simeq\tfrac43(1+2\gamma)\,\frac{\delta E}{m}.
\end{equation}
The exponent depends on $|\kappa|$ and not on $n$ or the sign of $\kappa$, so all three states share the leading ratio $1+2\gamma=2.5082$. For $1s$ the computed power is $4.56711/3.07452=1.4855$, which is $1.5\%$ below $2\gamma=1.5082$, and the leading estimate $\delta g\simeq1.0282\times10^{-3}$ is $0.9\%$ above the full value. The power law was derived only to leading order for small $mR$, and these deviations are what remains at the finite radius used here.

\paragraph{Q.} How many of these digits describe the real ion?

\paragraph{A.} Few. The digits are those of the stated model and serve to check the identities. The radius comes from a rough rule, and since $\delta g$ scales about as $R^{1.5}$, each $2\%$ of error in $R$ moves $\delta g$ by about $3\%$ of itself. What carries over to the ion is the size of the nuclear-size shifts for $1s$: $\delta g\approx1.0\times10^{-3}$, a binding energy lower by about $0.16$ keV and a splitting at $1$ T higher by about $0.014$ GHz. The absolute binding energy and splitting quoted above belong to the model only. Radiative corrections, which are omitted, already raise the $g$ factor of a free electron by roughly $2\times10^{-3}$, more than the nuclear-size effect. Nuclear recoil is omitted as well.

\section{Potentials far from Coulomb, and the numerical tests}

\paragraph{Q.} A sphere of that size is a small change of the Coulomb field. Has the theorem been exposed to a potential of quite another shape, and in a way that could have failed?

\paragraph{A.} Take the smooth well $V=-0.9\,m\,e^{-r^2/36}$, in the same units and again frozen under the variation of the mass. For the lowest level of each $\kappa$ the results are as follows.

\begin{center}
\begin{tabular}{cccc}
$\kappa$ & $E/mc^2$ & $\partial E/\partial m$ & $g$ from Eq.~\eqref{eq:gdef}\\
$-1$ & 0.4049249 & 0.8662577 & 1.8216770\\
$+2$ & 0.7118718 & 0.8056325 & 0.5926747\\
$-3$ & 0.7375627 & 0.7724037 & 0.9659010
\end{tabular}
\end{center}

Formula \eqref{eq:theorem} gives $\tfrac23(1+2\times0.8662577)=1.821677$ for $\kappa=-1$. For $\kappa=+2$, with $2j(j+1)=7.5$, it gives $-(2/7.5)(1-4\times0.8056325)=0.592675$. For $\kappa=-3$, with $2j(j+1)=17.5$, it gives $(3/17.5)(1+6\times0.7724037)=0.965901$. In this well $E/m$ is less than half of $\partial E/\partial m$ for the deepest level, and the two quantities run in opposite directions down the table, so $E/m$ is no guide to $g$. The $p_{1/2}$ level of the screened potential, with $\partial E/\partial m=0.9494354$, gives $-\tfrac23(1-2\times0.9494354)=0.599247$, again the value of the matrix element.

The two sides are computed independently. On one side $g$ comes from \eqref{eq:gdef}, with explicit spinor harmonics integrated over the sphere by quadrature and radial functions from the numerical solution. On the other side $\partial E/\partial m$ comes from eigenvalues found anew at shifted masses, with no use of $\langle\beta\rangle$. Over all states solved in this way, the largest deviation in \eqref{eq:radid}, \eqref{eq:HF} and \eqref{eq:theorem}, with the extra term of \eqref{eq:scalar} included where $S\neq0$, was $9.1\times10^{-12}$ in absolute value, against a required $10^{-7}$. Equation \eqref{eq:sp} was tested by Cartesian finite differences, the absence of mixing between $\kappa$ and $-\kappa$ by angular quadrature, and \eqref{eq:double} with explicit matrices. For the Coulomb field the recurrences \eqref{eq:rec1} and \eqref{eq:rec2} were run at the energy \eqref{eq:somm}, their termination was asserted, and \eqref{eq:gI} evaluated with the resulting polynomials was compared with \eqref{eq:gcoul} for all $\kappa$ with $n\le8$ at three values of $Z\alpha$, 192 cases in all. The program and its output follow this text.

\section*{Table of computed values}
\begin{verbatim}
exact series checks of Coulomb g (n<=8, all kappa, 3 Za): 192
Th89+: Z = 90, A = 232, Za = 0.65676173, gamma(1s) = 0.75409816
hbar/mc = 386.1593 fm, mc^2 = 510.9990 keV
point nucleus: level, E/mc^2, int rGF [hbar/mc], g, Lande, g to (Za)^2
 1s1/2 0.75409816 -0.62704908 1.67213087 2.000000 1.712443
 2s1/2 0.93650898 -0.71825449 1.91534531 2.000000 1.928111
 3s1/2 0.97272466 -0.73636233 1.96363288 2.000000 1.968049
 2p1/2 0.93650898 +0.21825449 0.58201198 0.666667 0.594777
 3p1/2 0.97272466 +0.23636233 0.63029954 0.666667 0.634716
 2p3/2 0.94454540 -1.19454540 1.27418176 1.333333 1.275822
 3p3/2 0.97512190 -1.22512190 1.30679669 1.333333 1.307773
 3d3/2 0.97512190 +0.72512190 0.77346336 0.800000 0.774439
 3d5/2 0.97574268 -1.71361402 1.17504962 1.200000 1.175352
uniform sphere: R = 7.3736 fm = 0.019095 hbar/mc
level, E/mc^2, dE/dm, g, shift dE [eV], dg, dg if E/m were used
 1s1/2 0.75440561 0.75486232 1.67314976 157.11 1.0189e-03 4.0994e-04
 2s1/2 0.93656629 0.93665123 1.91553498 29.29 1.8967e-04 7.6413e-05
 2p1/2 0.93651528 0.93652473 0.58203297 3.22 2.0996e-05 8.3970e-06
1s: dE = 3.07452e-04 mc^2, R dE/dR = 4.56711e-04 mc^2, <V+rV'> = -4.56709e-04 mc^2
1s: (R dE/dR)/dE = 1.4855, 2 gamma = 1.5082, Za m R = 0.0125
1s: dg = 1.0189e-03, leading estimate (4/3)(1+2gamma)dE/m = 1.0282e-03
1s binding: point 125.656 keV, sphere 125.498 keV
mu_B/h = 13.99624 GHz/T; 1s splitting at 1 T: point 23.40355 GHz, sphere 23.41781 GHz
model potentials, lowest level: kappa, E/mc^2, dE/dm, g(definition), g(formula)
 V=-0.6exp(-0.02r)/r -1 0.8117450 0.8002502 1.7336670 1.7336670
 V=-0.6exp(-0.02r)/r +1 0.9598951 0.9494354 0.5992471 0.5992471
 V=-0.9exp(-r^2/36) -1 0.4049249 0.8662577 1.8216770 1.8216770
 V=-0.9exp(-r^2/36) +2 0.7118718 0.8056325 0.5926747 0.5926747
 V=-0.9exp(-r^2/36) -3 0.7375627 0.7724037 0.9659010 0.9659010
Yukawa 1s, screening 0.02 m: total dE/dm = 0.8117450, wrong g = 1.7489933
V=-0.5, S=-0.4 times exp(-r^2/36), 1s: E/mc^2 = 0.4495871, dE/dm = 0.8115183
 g = 2.3889386, formula = 1.7486910, scalar term = 0.6402476
largest deviation in solver tests: 9.1e-12 (tolerance 1e-07)
\end{verbatim}
